# The Deal–Grove law of thermal oxidation and its two limits: verification in Python

```python
# Deal-Grove law for thermal oxidation, under test:
#   x^2 + A x = B (t + tau),  A = 2 D (1/k + 1/h),  B = 2 D Cstar / N,
#   tau = (xi^2 + A xi) / B
# x: oxide thickness, xi: initial thickness, t: time, D: oxidant diffusivity,
# k: interface rate constant, h: gas-film coefficient (oxide concentrations),
# Cstar: equilibrium dissolved concentration, N: oxidant per oxide volume.
# First correction for the unsteady profile, eps = Cstar/N, X = k x/D, h infinite:
#   rate factor 1 - (eps/3) (1 - (1+X)^-3)
# Units inside the program: nm, h for growth times, s in D, k and h.
import numpy as np
from scipy.integrate import solve_ivp
from scipy import constants as const

HOUR = 3600.0
# Rough typical values for dry oxidation of silicon near 1000 C
temperature = 1273.0       # K
pressure_torr = 760.0      # Torr
C_star = 5.0e16            # cm^-3
N_oxide = 2.2e22           # cm^-3, one O2 per SiO2 unit
N_silicon = 5.0e22         # cm^-3
D = 7.0e5                  # nm^2/s
k = 9.0e3                  # nm/s
h_gas = 3.0                # cm/s, film coefficient for gas concentrations
x_init = 2.0               # nm
pressure_pa = pressure_torr * const.torr
C_gas = pressure_pa / (const.k * temperature) * 1e-6    # cm^-3
h = h_gas * 1e7 * C_gas / C_star                        # nm/s
eps = C_star / N_oxide


def constants_AB(D, k, h, eps):
    return 2 * D * (1 / k + 1 / h), 2 * D * eps * HOUR


def closed_thickness(t, xi, A, B):
    s = t + (xi**2 + A * xi) / B
    return A / 2 * (np.sqrt(1 + 4 * B * s / A**2) - 1)


def solve_fluxes(x, D, k, h):
    """Solve film, diffusion and reaction equations for F/C*, C0/C*, Ci/C*."""
    matrix = np.array([[1.0, h, 0.0], [x, -D, D], [1.0, 0.0, -k]])
    return np.linalg.solve(matrix, np.array([h, 0.0, 0.0]))


def grow(times, xi, D, k, h, eps, extra=None):
    """Integrate the oxide balance with numerically solved fluxes."""
    def rate(t, y):
        r = HOUR * eps * solve_fluxes(y[0], D, k, h)[0]
        return [r + (extra(y[0]) if extra else 0.0)]
    times = np.atleast_1d(times)
    sol = solve_ivp(rate, (0, times[-1]), [xi], method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0]


A, B = constants_AB(D, k, h, eps)
tau = (x_init**2 + A * x_init) / B
times = np.array([0.1, 1.0, 10.0, 100.0])

# Closed law against integration of the three flux equations
x_num = grow(times, x_init, D, k, h, eps)
x_closed = closed_thickness(times, x_init, A, B)
law_error = np.max(np.abs(x_num / x_closed - 1))
assert law_error < 1e-6
# Same test where the gas film has half the resistance of the reaction
A_film, B_film = constants_AB(D, k, 2 * k, eps)
x_film = grow(times, x_init, D, k, 2 * k, eps)
assert np.allclose(x_film, closed_thickness(times, x_init, A_film, B_film),
                   rtol=1e-6)

# Exact overshoots of the limiting laws, on the integrated thickness
s = times + tau
linear, parabolic = B / A * s, np.sqrt(B * s)
assert np.allclose(linear / x_num, 1 + x_num / A, rtol=1e-5)
assert np.allclose(parabolic / x_num, np.sqrt(1 + A / x_num), rtol=1e-5)

# Limits, starting from bare silicon
t_cross = A**2 / B
t_thin, t_thick = 1e-3 * t_cross, 1e4 * t_cross
thin, thick = grow([t_thin, t_thick], 0.0, D, k, h, eps)
assert abs(thin / (B / A * t_thin) - 1) < 2e-3
assert abs(thick - (np.sqrt(B * t_thick) - A / 2)) < 0.01 * A
thin_D, thick_D = grow([t_thin, t_thick], 0.0, 10 * D, k, h, eps)
thin_k, thick_k = grow([t_thin, t_thick], 0.0, D, 10 * k, h, eps)
assert abs(thin_D / thin - 1) < 2e-3 and thin_k / thin > 9
assert abs(thick_k / thick - 1) < 6e-3
assert abs(thick_D / thick - np.sqrt(10)) < 0.05

# Crossing of the limiting laws and the logarithmic slope there
low, mid, high = grow(t_cross * np.array([0.99, 1.0, 1.01]), 0.0, D, k, h, eps)
slope_num = np.log(high / low) / np.log(1.01 / 0.99)
assert abs(mid / A - (np.sqrt(5) - 1) / 2) < 1e-5
assert abs(slope_num - (mid + A) / (2 * mid + A)) < 1e-4

# Doubled pressure in the model: Cstar doubles at fixed D, k and h, so growth
# time halves (in real dry oxidation it falls by less, as B/A rises more slowly)
x_double = grow(times / 2, x_init, D, k, h, 2 * eps)
assert np.allclose(x_double, x_num, rtol=1e-6)


def moving_boundary(eps_test, X0, T_eval, n=10):
    """Full diffusion equation in the growing oxide, surface held at Cstar.
    Length unit D/k, time unit N D/(k^2 Cstar); returns X and Ci/Cstar."""
    j = np.arange(n + 1)
    z = (1 - np.cos(np.pi * j / n)) / 2
    c = np.where((j == 0) | (j == n), 2.0, 1.0) * (-1.0)**j
    diff = np.outer(c, 1 / c) / (z[:, None] - z[None, :] + np.eye(n + 1))
    diff -= np.diag(diff.sum(axis=1))

    def interface(inner, X):
        # -u_z/X = u + eps u^2 : reaction plus oxidant left in new oxide
        known = (diff[n, 0] + diff[n, 1:n] @ inner) / X
        b = 1 + diff[n, n] / X
        return -2 * known / (b + np.sqrt(b * b - 4 * eps_test * known))

    def rhs(T, y):
        inner, X = y[:-1], y[-1]
        ui = interface(inner, X)
        u = np.concatenate(([1.0], inner, [ui]))
        uz = diff @ u
        du = (diff @ uz) / (eps_test * X**2) + z * ui / X * uz
        return np.append(du[1:n], ui)

    start = np.append(1 - z[1:n] * X0 / (1 + X0), X0)
    sol = solve_ivp(rhs, (0, T_eval[-1]), start, method="Radau",
                    t_eval=T_eval, rtol=1e-8, atol=1e-10)
    assert sol.success
    X = sol.y[-1]
    ui = np.array([interface(sol.y[:-1, m], X[m]) for m in range(len(X))])
    return X, ui


length = D / k
X0 = x_init / length
T_eval = np.array([HOUR * k * eps / length, 30.0])
X_steady = -1 + np.sqrt(1 + 2 * T_eval + X0**2 + 2 * X0)
unsteady = []
for e in (0.02, 0.01):
    X, ui = moving_boundary(e, X0, T_eval)
    loss = (1 - ui * (1 + X)) / e
    predicted = (1 - (1 + X)**-3) / 3
    assert np.all(np.abs(loss - predicted) < 2 * e)
    lag = 1 - X / X_steady
    assert np.all(lag > 0) and np.all(lag < e / 3)
    unsteady.append((e, X, loss, predicted, lag))
lag_ratio = unsteady[0][4] / unsteady[1][4]
assert np.all(np.abs(lag_ratio - 2) < 0.1)

# Neglected effects and sensitivities for the 1 h oxide
x1 = x_closed[1]
extra_amp, extra_len = 2 * B / A, 7.0       # rough thin-oxide extra rate
x_fast = grow(1.0, x_init, D, k, h, eps,
              lambda x: extra_amp * np.exp(-x / extra_len))[0]
orient, doping = 1.7, 2.0                   # rough factors on k
x_orient = closed_thickness(1.0, x_init, *constants_AB(D, k / orient, h, eps))
x_doped = closed_thickness(1.0, x_init, *constants_AB(D, k * doping, h, eps))
E_par, E_lin, dT = 1.2, 2.0, 5.0            # eV, eV, K (rough energies)
inv = const.e / const.k * (1 / temperature - 1 / (temperature + dT))
B_hot = B * np.exp(E_par * inv)
A_hot = B_hot / (B / A * np.exp(E_lin * inv))
x_hot = closed_thickness(1.0, x_init, A_hot, B_hot)
X1 = x1 / length
rate_loss = eps / 3 * (1 - (1 + X1)**-3)

print("INPUTS (rough: dry oxidation of silicon near 1000 C)")
print(f"temperature {temperature:.0f} K, pressure {pressure_torr:.0f} Torr")
print(f"C* = {C_star:.2e} cm^-3, N = {N_oxide:.2e} cm^-3")
print(f"D = {D:.2e} nm^2/s, k = {k:.2e} nm/s, x_i = {x_init:.1f} nm")
print(f"gas film h_G = {h_gas:.1f} cm/s, gas density = {C_gas:.3e} cm^-3")
print("DERIVED CONSTANTS")
print(f"h = {h:.3e} nm/s, k/h = {k/h:.2e}, eps = C*/N = {eps:.3e}")
print(f"A = {A:.2f} nm, D/k = {length:.2f} nm")
print(f"B = {B:.1f} nm^2/h = {B*1e-6:.5f} um^2/h")
print(f"B/A = {B/A:.2f} nm/h, tau = {tau:.5f} h")
print(f"crossing: t+tau = A^2/B = {t_cross:.3f} h, x = {mid:.2f} nm")
print(f"at crossing: x/A = {mid/A:.4f}, log slope = {slope_num:.4f}")
print("GROWTH: t (h), x (nm), Ci/C*, linear (nm), parabolic (nm), log slope in t+tau")
for i, t in enumerate(times):
    ci = solve_fluxes(x_closed[i], D, k, h)[2]
    sl = (x_closed[i] + A) / (2 * x_closed[i] + A)
    print(f"{t:6.1f} {x_closed[i]:8.2f} {ci:7.4f} {linear[i]:9.2f}"
          f" {parabolic[i]:8.2f} {sl:7.4f}")
print(f"largest relative error, closed law vs integration: {law_error:.1e}")
print("LIMITS FROM BARE SILICON (integrated fluxes)")
print(f"t = {t_thin:.5f} h: x = {thin:.4f} nm, linear {B/A*t_thin:.4f} nm")
print(f"  x ratio for 10 D: {thin_D/thin:.4f}, for 10 k: {thin_k/thin:.3f}")
print(f"t = {t_thick:.0f} h: x = {thick:.1f} nm, "
      f"parabolic {np.sqrt(B*t_thick):.1f} nm")
print(f"  x ratio for 10 D: {thick_D/thick:.3f}, for 10 k: {thick_k/thick:.4f}")
print("UNSTEADY PROFILE: eps, X, rate loss/eps, predicted, thickness lag")
for e, X, loss, predicted, lag in unsteady:
    for m in range(2):
        print(f"{e:.2f} {X[m]:.4f} {loss[m]:.4f} {predicted[m]:.4f} {lag[m]:.3e}")
print("NEGLECTED EFFECTS AND SENSITIVITIES, 1 h OXIDE")
print(f"model thickness {x1:.2f} nm, silicon consumed "
      f"{(x1-x_init)*N_oxide/N_silicon:.2f} nm")
print(f"thin-oxide extra rate {extra_amp:.1f} nm/h, decay {extra_len:.1f} nm:"
      f" x = {x_fast:.2f} nm ({x_fast-x1:+.2f} nm)")
print(f"orientation, k/{orient}: x = {x_orient:.2f} nm ({x_orient-x1:+.2f} nm)")
print(f"heavy n doping, {doping:.0f} k: x = {x_doped:.2f} nm ({x_doped-x1:+.2f} nm)")
print(f"furnace {dT:+.0f} K ({E_par} eV for B, {E_lin} eV for B/A): "
      f"{x_hot-x1:+.2f} nm")
print(f"unsteady profile: relative rate loss {rate_loss:.2e}")
print(f"diffusion time x^2/D = {x1**2/D*1e3:.2f} ms")
print("no test failed")
```

Output:

```
INPUTS (rough: dry oxidation of silicon near 1000 C)
temperature 1273 K, pressure 760 Torr
C* = 5.00e+16 cm^-3, N = 2.20e+22 cm^-3
D = 7.00e+05 nm^2/s, k = 9.00e+03 nm/s, x_i = 2.0 nm
gas film h_G = 3.0 cm/s, gas density = 5.765e+18 cm^-3
DERIVED CONSTANTS
h = 3.459e+09 nm/s, k/h = 2.60e-06, eps = C*/N = 2.273e-06
A = 155.56 nm, D/k = 77.78 nm
B = 11454.5 nm^2/h = 0.01145 um^2/h
B/A = 73.64 nm/h, tau = 0.02751 h
crossing: t+tau = A^2/B = 2.112 h, x = 96.14 nm
at crossing: x/A = 0.6180, log slope = 0.7236
GROWTH: t (h), x (nm), Ci/C*, linear (nm), parabolic (nm), log slope in t+tau
   0.1     8.88  0.8975      9.39    38.22  0.9488
   1.0    55.71  0.5827     75.66   108.49  0.7913
  10.0   269.94  0.2237    738.39   338.91  0.6118
 100.0   995.45  0.0725   7365.64  1070.41  0.5362
largest relative error, closed law vs integration: 2.3e-11
LIMITS FROM BARE SILICON (integrated fluxes)
t = 0.00211 h: x = 0.1554 nm, linear 0.1556 nm
  x ratio for 10 D: 1.0009, for 10 k: 9.170
t = 21125 h: x = 15478.0 nm, parabolic 15555.6 nm
  x ratio for 10 D: 3.128, for 10 k: 1.0045
UNSTEADY PROFILE: eps, X, rate loss/eps, predicted, thickness lag
0.02 0.7141 0.2649 0.2672 2.984e-03
0.02 6.7889 0.3296 0.3326 3.622e-03
0.01 0.7152 0.2661 0.2673 1.498e-03
0.01 6.8012 0.3311 0.3326 1.818e-03
NEGLECTED EFFECTS AND SENSITIVITIES, 1 h OXIDE
model thickness 55.71 nm, silicon consumed 23.63 nm
thin-oxide extra rate 147.3 nm/h, decay 7.0 nm: x = 60.37 nm (+4.66 nm)
orientation, k/1.7: x = 39.45 nm (-16.26 nm)
heavy n doping, 2 k: x = 75.68 nm (+19.97 nm)
furnace +5 K (1.2 eV for B, 2.0 eV for B/A): +2.77 nm
unsteady profile: relative rate loss 6.08e-07
diffusion time x^2/D = 4.43 ms
no test failed
```
